# Replica swaps between electric fields at one temperature: a program that tests the result

```python
"""
Result under test: two replicas at one temperature in fields E_i, E_j, holding
configurations with dipoles M_i, M_j, exchange them with probability
    A = min(1, exp(-cost)),  cost = (E_i - E_j).(M_i - M_j) / kT.
Energy of a replica: H = kinetic + U(x) - E.M(x), with U common to all replicas.
Hafnia-like model: four polar cells in a periodic sheet (a ring of neighbours),
    U = sum B (u^2 - 1)^2 + sum over links (K/2)(u - u')^2,  M = p0 sum u.
Units: eV, nm, elementary charge e, V/nm (1 MV/cm = 0.1 V/nm), K.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc, erfcinv

rng = np.random.default_rng(12345)
MVCM = 0.1
EPS0 = const.epsilon_0 * 1e-9 / const.e          # e / (V nm)
KB = const.k / const.e                           # eV / K

# ---- General rule: moving ions in three dimensions, dimensionless units ----
charges = np.array([2.0, -1.0, -1.0, 1.5, -1.5])
sites = np.array([[0, 0, 0], [2, 0, 0], [0, 2, 0], [0, 0, 2], [2, 2, 2]], float)


def ion_parts(state):
    """Kinetic energy, zero-field energy, dipole and polarizability."""
    pos, mom = state
    pot = 0.0
    for a in range(5):
        for b in range(a):
            r = np.linalg.norm(pos[a] - pos[b])
            pot += charges[a] * charges[b] / r + 5 * np.exp(-2 * r)
    alpha = 1 / (1 + np.sum((pos[0] - pos[1])**2))
    return 0.5 * np.sum(mom**2), pot, charges @ pos, alpha


def ion_energy(state, field, induced=0.0, depol=0.0):
    kin, pot, dip, alpha = ion_parts(state)
    return (kin + pot + 0.5 * depol * dip @ dip - dip @ field
            - 0.5 * induced * alpha * field @ field)


def fixed_d_energy(state, disp, volume=7.0, eps=0.6):
    kin, pot, dip, _ = ion_parts(state)
    return kin + pot + volume * np.sum((disp - dip / volume)**2) / (2 * eps)


def swap_cost(energy, xi, xj, fi, fj, bi, bj):
    """Minus the log ratio of joint Boltzmann weights, after over before."""
    return (bi * (energy(xj, fi) - energy(xi, fi))
            + bj * (energy(xi, fj) - energy(xj, fj)))


for _ in range(40):
    xi, xj = [(sites + 0.2 * rng.normal(size=(5, 3)), rng.normal(size=(5, 3)))
              for _ in range(2)]
    fi, fj = rng.normal(size=(2, 3))
    b, b2 = 1.3, 0.9
    _, ui, mi, ai = ion_parts(xi)
    _, uj, mj, aj = ion_parts(xj)
    rule = b * (fi - fj) @ (mi - mj)
    assert abs(swap_cost(ion_energy, xi, xj, fi, fj, b, b) - rule) < 1e-10
    dep = swap_cost(lambda x, f: ion_energy(x, f, depol=0.8),
                    xi, xj, fi, fj, b, b)
    assert abs(dep - rule) < 1e-10
    ind = swap_cost(lambda x, f: ion_energy(x, f, induced=1.0),
                    xi, xj, fi, fj, b, b)
    extra = 0.5 * b * (fi @ fi - fj @ fj) * (ai - aj)
    assert abs(ind - rule - extra) < 1e-10
    fixed_d = swap_cost(fixed_d_energy, xi, xj, fi, fj, b, b)
    assert abs(fixed_d - rule / 0.6) < 1e-9
    # Configurational part only at unequal temperatures: momenta set to zero
    yi, yj = (xi[0], 0 * xi[1]), (xj[0], 0 * xj[1])
    two_t = swap_cost(ion_energy, yi, yj, fi, fj, b, b2)
    formula = (b - b2) * (uj - ui) + (b * fi - b2 * fj) @ (mi - mj)
    assert abs(two_t - formula) < 1e-10

# ---- Hafnia-like model: rough typical parameters ----
T = 300.0
kT = KB * T
n_cells = 4
edge = 0.51                  # cell edge, nm
volume = edge**3
n_oxygen, born, shift = 4, 2.5, 0.04
p0 = n_oxygen * born * shift
B, K = 0.08, 0.015           # eV
fields = np.array([0.0, 0.5, 1.0, 1.5]) * MVCM
u = np.linspace(-1.75, 1.75, 29)
well = B * (u**2 - 1)**2
link = 0.5 * K * (u[:, None] - u[None, :])**2


def zero_field_energy(v):
    v = np.asarray(v, float)
    return np.sum(B * (v**2 - 1)**2 + 0.5 * K * (v - np.roll(v, 1))**2)


# ---- One swap worked from four total energies ----
conf_hi, conf_lo = np.ones(4), np.array([1.0, 1.0, 1.0, -1.0])
E_hi, E_lo = fields[2], fields[1]


def model_energy(v, field):
    return zero_field_energy(v) - field * p0 * np.sum(v)


M_hi, M_lo = p0 * conf_hi.sum(), p0 * conf_lo.sum()
H_before = [model_energy(conf_hi, E_hi), model_energy(conf_lo, E_lo)]
H_after = [model_energy(conf_lo, E_hi), model_energy(conf_hi, E_lo)]
dH = sum(H_after) - sum(H_before)
cost_example = (E_hi - E_lo) * (M_hi - M_lo) / kT
assert abs(dH / kT - cost_example) < 1e-10
A_example = min(1.0, np.exp(-cost_example))
A_reverse = min(1.0, np.exp(cost_example))

# ---- Stationarity of the joint distribution under a swap, two cells ----
U2 = (well[:, None] + well[None, :] + link).ravel()
M2 = (p0 * (u[:, None] + u[None, :])).ravel()


def boltzmann(field):
    w = np.exp(-(U2 - field * M2) / kT)
    return w / w.sum()


joint = np.outer(boltzmann(fields[1]), boltzmann(fields[0]))


def drift_after_swap(dipole, sign=1):
    """Total variation distance between joint distribution and its image."""
    cost = sign * (fields[1] - fields[0]) * (dipole[:, None] - dipole) / kT
    acc = np.exp(-np.maximum(cost, 0))
    after = joint * (1 - acc) + (joint * acc).T
    return 0.5 * np.abs(after - joint).sum()


quantum = 2 * edge           # an O ion of charge -2e carried across one cell
folded = M2 - quantum * np.round(M2 / quantum)
drift_right = drift_after_swap(M2)
drift_folded = drift_after_swap(folded)
drift_sign = drift_after_swap(M2, -1)
assert drift_right < 1e-12
assert drift_folded > 0.01 and drift_sign > 0.01

# ---- Four cells: enumeration of every grid state ----
U4 = (well[:, None, None, None] + well[None, :, None, None]
      + well[None, None, :, None] + well[None, None, None, :]
      + link[:, :, None, None] + link[None, :, :, None]
      + link[None, None, :, :] + link[:, None, None, :])
idx = np.arange(len(u))
total = (idx[:, None, None, None] + idx[None, :, None, None]
         + idx[None, None, :, None] + idx[None, None, None, :])
density = np.bincount(total.ravel(), weights=np.exp(-U4 / kT).ravel())
dip = p0 * (n_cells * u[0] + (u[1] - u[0]) * np.arange(len(density)))
prob = density * np.exp(fields[:, None] * dip / kT)
prob /= prob.sum(axis=1, keepdims=True)
mean_M = prob @ dip
sigma_M = np.sqrt(prob @ dip**2 - mean_M**2)


def mean_acceptance(p_high, p_low, d_field, m):
    cost = d_field * (m[:, None] - m[None, :]) / kT
    return np.sum(np.outer(p_high, p_low) * np.exp(-np.maximum(cost, 0)))


acc_exact = np.zeros(3)
for k in range(3):
    acc_exact[k] = mean_acceptance(prob[k + 1], prob[k],
                                   fields[k + 1] - fields[k], dip)
    pair = np.outer(prob[k + 1], prob[k])
    from_order = 2 * np.triu(pair, 1).sum() + np.trace(pair)
    assert abs(acc_exact[k] - from_order) < 1e-12

# ---- Replica-exchange simulation, swaps decided by the derived rule ----
walkers, warmup, sweeps = 1500, 100, 600
s = rng.integers(0, len(u), size=(n_cells, 4, walkers))
sum_M = np.zeros((4, walkers))
hits, tries = np.zeros((3, walkers)), np.zeros(3)
for t in range(warmup + sweeps):
    for c in range(n_cells):
        old, left, right = s[c], s[c - 1], s[(c + 1) % n_cells]
        new = rng.integers(0, len(u), size=old.shape)
        dE = (well[new] - well[old] + link[new, left] + link[new, right]
              - link[old, left] - link[old, right]
              - fields[:, None] * p0 * (u[new] - u[old]))
        ok = rng.random(old.shape) < np.exp(-np.maximum(dE, 0) / kT)
        s[c] = np.where(ok, new, old)
    M = p0 * u[s].sum(axis=0)
    for k in range(t % 2, 3, 2):
        cost = (fields[k + 1] - fields[k]) * (M[k + 1] - M[k]) / kT
        ok = rng.random(walkers) < np.exp(-np.maximum(cost, 0))
        s[:, k], s[:, k + 1] = (np.where(ok, s[:, k + 1], s[:, k]),
                                np.where(ok, s[:, k], s[:, k + 1]))
        if t >= warmup:
            hits[k] += ok
            tries[k] += 1
    if t >= warmup:
        sum_M += p0 * u[s].sum(axis=0)
run_M = sum_M / sweeps
run_acc = hits / tries[:, None]
sim_M, err_M = run_M.mean(axis=1), run_M.std(axis=1, ddof=1) / walkers**0.5
sim_acc = run_acc.mean(axis=1)
err_acc = run_acc.std(axis=1, ddof=1) / walkers**0.5
# Five standard errors: statistical tolerance of independent simulations
assert np.all(np.abs(sim_M - mean_M) < 5 * err_M)
assert np.all(np.abs(sim_acc - acc_exact) < 5 * err_acc)

# ---- Gaussian dipole: numerical tilt and double sum against erfc ----
for sig, step in [(0.2, 0.05), (0.5, 0.05), (0.5, 0.1)]:
    centre = step * sig**2 / kT
    m = np.linspace(-8 * sig, centre + 8 * sig, 1601)
    p_low = np.exp(-m**2 / (2 * sig**2))
    p_high = p_low * np.exp(step * m / kT)
    value = mean_acceptance(p_high / p_high.sum(), p_low / p_low.sum(), step, m)
    assert abs(value - erfc(step * sig / (2 * kT))) < 1e-4
acc_gauss = erfc((fields[1] - fields[0]) * sigma_M[0] / (2 * kT))

# Harmonic motion inside one well: width and spacing for a chosen acceptance.
# Holds only while no cell reverses; at weak field free cells of this model do
# reverse, so M is much wider and the fields must be spaced more finely.
h = 1e-3
curv = (zero_field_energy(np.ones(4) + h) + zero_field_energy(np.ones(4) - h)
        - 2 * zero_field_energy(np.ones(4))) / h**2 / n_cells
assert abs(curv - 8 * B) < 1e-4
target = 0.3
sig_well = {n: p0 * np.sqrt(n * kT / (8 * B)) for n in (4, 400)}
spacing = {n: 2 * erfcinv(target) * kT / sig_well[n] for n in (4, 400)}

# ---- Effects left out, for the numbers of the example ----
eps_inf, alpha_change = 4.5, 0.05
d_alpha = alpha_change * EPS0 * (eps_inf - 1) * n_cells * volume
cost_alpha = 0.5 * (fields[3]**2 - fields[2]**2) * d_alpha / kT
b_hot, b_ref = 1 / (KB * (T + 1)), 1 / kT
cost_hot = swap_cost(model_energy, conf_hi, conf_lo, E_hi, E_lo, b_hot, b_ref)
mass = n_oxygen * 15.999 * const.atomic_mass
omega = np.sqrt(8 * B * const.e / (shift * 1e-9)**2 / mass)
hw = const.hbar * omega / const.e
x = hw / kT
n = np.arange(400)
variance_ratio = x * np.sum((n + 0.5) * np.exp(-n * x)) / np.sum(np.exp(-n * x))
assert abs(variance_ratio - (x / 2) / np.tanh(x / 2)) < 1e-10
polarization = p0 / volume
screening, film = 0.01, 10.0
E_depol = polarization * screening / (EPS0 * film)
cost_branch = (E_hi - E_lo) * quantum / kT
T_use = 358.0
A_use = np.exp(-(E_hi - E_lo) * (M_hi - M_lo) / (KB * T_use))
breakdown = 4.0

print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"cell edge {edge:.2f} nm, cell volume {volume:.4f} nm3")
print(f"polar O per cell {n_oxygen}, effective charge {born:.1f} e")
print(f"O shift at u=1 {shift:.2f} nm, cell dipole p0 {p0:.2f} e nm")
print(f"polarization at u=1 {polarization * const.e * 1e20:.1f} uC/cm2")
print(f"barrier B {B:.3f} eV, coupling K {K:.3f} eV")
print(f"u grid {u[0]:.2f} to {u[-1]:.2f}, {len(u)} levels, {U4.size} states")
print("One swap: high-field replica all up, low-field one cell down")
print(f"fields {E_hi / MVCM:.1f} and {E_lo / MVCM:.1f} MV/cm")
print(f"dipoles {M_hi:.2f} and {M_lo:.2f} e nm")
print(f"U all up {zero_field_energy(conf_hi):.3f} eV")
print(f"U one down {zero_field_energy(conf_lo):.3f} eV")
print(f"H before: high {H_before[0]:.3f}, low {H_before[1]:.3f} eV")
print(f"H after: high {H_after[0]:.3f}, low {H_after[1]:.3f} eV")
print(f"energy change {dH:.4f} eV, cost {cost_example:.4f}")
print(f"acceptance {A_example:.4f}, reverse swap {A_reverse:.4f}")
print("Joint distribution shift after one swap, two cells, 0 and 0.5 MV/cm")
print(f"right rule {drift_right:.1e}, wrong sign {drift_sign:.3f}")
print(f"folded dipole {drift_folded:.3f}, fold length {quantum:.2f} e nm")
print(f"Simulation: {walkers} runs, {warmup} warm-up, {sweeps} sweeps")
for k in range(4):
    print(f"field {fields[k] / MVCM:.1f} MV/cm: mean M exact {mean_M[k]:.4f}, "
          f"run {sim_M[k]:.4f} +- {err_M[k]:.4f} e nm")
for k in range(3):
    print(f"pair {fields[k] / MVCM:.1f}/{fields[k + 1] / MVCM:.1f} MV/cm: "
          f"swap rate exact {acc_exact[k]:.4f}, "
          f"run {sim_acc[k]:.4f} +- {err_acc[k]:.4f}")
print("dipole width at the four fields (e nm):", np.round(sigma_M, 3))
print(f"Gaussian estimate, pair 0.0/0.5 MV/cm: {acc_gauss:.4f}")
for n_c in (4, 400):
    print(f"one harmonic well, {n_c} cells: width {sig_well[n_c]:.3f} e nm, "
          f"spacing {spacing[n_c] / MVCM:.3f} MV/cm for rate {target}")
print("Effects left out")
print(f"eps_inf {eps_inf}, assumed change {100 * alpha_change:.0f} %")
print(f"polarizability term, top pair: cost change {cost_alpha:.5f}")
print(f"high-field replica 1 K hotter: cost change "
      f"{cost_hot - cost_example:+.4f}")
print(f"model's soft O mode: quantum {1000 * hw:.1f} meV, dipole variance "
      f"{100 * (variance_ratio - 1):+.1f} %")
print(f"film {film:.0f} nm, screening length {screening:.2f} nm")
print(f"depolarizing field {E_depol / MVCM:.2f} MV/cm")
print(f"one branch error in M: cost change {cost_branch:.2f}")
print(f"acceptance of the same swap at {T_use:.0f} K {A_use:.4f}")
print(f"rough breakdown field {breakdown:.0f} MV/cm, top field is "
      f"{100 * fields[-1] / MVCM / breakdown:.0f} % of it")
print("no test failed")
```

Output:

```
temperature 300 K, kT 0.02585 eV
cell edge 0.51 nm, cell volume 0.1327 nm3
polar O per cell 4, effective charge 2.5 e
O shift at u=1 0.04 nm, cell dipole p0 0.40 e nm
polarization at u=1 48.3 uC/cm2
barrier B 0.080 eV, coupling K 0.015 eV
u grid -1.75 to 1.75, 29 levels, 707281 states
One swap: high-field replica all up, low-field one cell down
fields 1.0 and 0.5 MV/cm
dipoles 1.60 and 0.80 e nm
U all up 0.000 eV
U one down 0.060 eV
H before: high -0.160, low 0.020 eV
H after: high -0.020, low -0.080 eV
energy change 0.0400 eV, cost 1.5473
acceptance 0.2128, reverse swap 1.0000
Joint distribution shift after one swap, two cells, 0 and 0.5 MV/cm
right rule 5.0e-17, wrong sign 0.631
folded dipole 0.512, fold length 1.02 e nm
Simulation: 1500 runs, 100 warm-up, 600 sweeps
field 0.0 MV/cm: mean M exact 0.0000, run 0.0036 +- 0.0048 e nm
field 0.5 MV/cm: mean M exact 1.3613, run 1.3606 +- 0.0012 e nm
field 1.0 MV/cm: mean M exact 1.5664, run 1.5667 +- 0.0004 e nm
field 1.5 MV/cm: mean M exact 1.6459, run 1.6459 +- 0.0004 e nm
pair 0.0/0.5 MV/cm: swap rate exact 0.2925, run 0.2945 +- 0.0014
pair 0.5/1.0 MV/cm: swap rate exact 0.7071, run 0.7066 +- 0.0009
pair 1.0/1.5 MV/cm: swap rate exact 0.7976, run 0.7980 +- 0.0007
dipole width at the four fields (e nm): [1.129 0.461 0.236 0.179]
Gaussian estimate, pair 0.0/0.5 MV/cm: 0.1227
one harmonic well, 4 cells: width 0.161 e nm, spacing 2.357 MV/cm for rate 0.3
one harmonic well, 400 cells: width 1.608 e nm, spacing 0.236 MV/cm for rate 0.3
Effects left out
eps_inf 4.5, assumed change 5 %
polarizability term, top pair: cost change 0.00124
high-field replica 1 K hotter: cost change -0.0180
model's soft O mode: quantum 16.2 meV, dipole variance +3.2 %
film 10 nm, screening length 0.01 nm
depolarizing field 0.55 MV/cm
one branch error in M: cost change 1.97
acceptance of the same swap at 358 K 0.2735
rough breakdown field 4 MV/cm, top field is 38 % of it
no test failed
```
